# Welton's Fluctuation Picture and Screened Self-Energy Shifts of Valence s Electrons: a program that tests the result

```python
# RESULT UNDER TEST (atomic units, c = 1/alpha):
#   self-energy shift = <dr^2> <Laplacian V> / 6,
#   <dr^2> = (2 alpha^3/pi) L,  L = ln(K / mean excitation energy),
# and its use for a valence ns electron of an atom with nuclear charge Z:
#   shift(valence) ~ R * shift(hydrogenic n, Z),
#   R = |phi_valence(0)|^2 / (Z^3 / (pi n^3)).
# K = c^2 exp(5/6)/2 is the known one-loop cutoff constant (an input).
# Vacuum polarization is not included.
import numpy as np
from scipy import constants as const
from scipy.interpolate import BSpline
from scipy.linalg import eigh
from scipy.special import erfc
from pyscf import gto, scf

alpha = const.fine_structure
c = 1.0 / alpha
hartree_MHz = const.physical_constants["hartree-hertz relationship"][0] / 1e6
cutoff = 0.5 * c**2 * np.exp(5.0 / 6.0)
print(f"alpha = {alpha:.9f}")
print(f"1 hartree = {hartree_MHz:.6e} MHz")
print(f"cutoff K / (m c^2) = {cutoff / c**2:.4f}")

# ---- mean square displacement from an explicit sum over box modes ----
n_low, n_high = 10, 60
axis = np.arange(-n_high, n_high + 1)
n_sq = (axis[:, None, None]**2 + axis[None, :, None]**2
        + axis[None, None, :]**2).ravel()
n_sq = n_sq[(n_sq > n_low**2) & (n_sq <= n_high**2)]
omega = c * 2 * np.pi * np.sqrt(n_sq)            # box of unit volume
field_variance = 4 * np.pi * (omega / 2)         # per mode, zero-point
mode_sum = 2 * np.sum(field_variance / omega**4)  # two polarizations
log_law = 2 * alpha**3 / np.pi * np.log(n_high / n_low)
print(f"box mode sum / logarithmic law = {mode_sum / log_law:.5f}")
assert abs(mode_sum / log_law - 1) < 1e-2        # lattice edge effects


# ---- radial B-spline solver for s states and their p excitations ----
class RadialAtom:
    def __init__(self, potential, charge, first_break=1e-3):
        degree, r_max = 7, 60.0
        breaks = np.concatenate(
            ([0.0], np.geomspace(first_break / charge, r_max, 71)))
        knots = np.concatenate((np.zeros(degree), breaks,
                                np.full(degree, r_max)))
        size = len(knots) - degree - 1
        splines = BSpline(knots, np.eye(size), degree)
        x, wx = np.polynomial.legendre.leggauss(12)
        half = np.diff(breaks) / 2
        middle = (breaks[1:] + breaks[:-1]) / 2
        self.r = (middle[:, None] + half[:, None] * x).ravel()
        self.w = (half[:, None] * wx).ravel()
        self.val = splines(self.r)[:, 1:-1]
        self.der = splines.derivative()(self.r)[:, 1:-1]
        self.slope_origin = splines.derivative()(0.0)[1:-1]
        weighted = self.val * self.w[:, None]
        overlap = self.val.T @ weighted
        h_s = (0.5 * self.der.T @ (self.der * self.w[:, None])
               + self.val.T @ (weighted * potential(self.r)[:, None]))
        h_p = h_s + self.val.T @ (weighted / self.r[:, None]**2)
        self.e_s, self.c_s = eigh(h_s, overlap)
        self.e_p, self.c_p = eigh(h_p, overlap)

    def s_state(self, n):
        vec = self.c_s[:, n - 1]
        u, du = self.val @ vec, self.der @ vec
        density0 = (self.slope_origin @ vec)**2 / (4 * np.pi)
        source = self.val.T @ (self.w * (du - u / self.r))
        p_squared = (self.c_p.T @ source)**2
        gap = self.e_p - self.e_s[n - 1]
        strength = np.sum(p_squared * gap)
        mean_log = np.sum(p_squared * gap * np.log(abs(gap))) / strength
        shift = (2 * alpha**3 / (3 * np.pi) * strength
                 * (np.log(cutoff) - mean_log))
        return dict(energy=self.e_s[n - 1], u=u, density0=density0,
                    strength=strength, mean_log=mean_log, shift=shift)


hydrogen = RadialAtom(lambda r: -1 / r, 1)
coarse = RadialAtom(lambda r: -1 / r, 1, first_break=4e-3)
bethe_log = {}
for n in (1, 2, 3):
    state = hydrogen.s_state(n)
    bethe_log[n] = state["mean_log"] - np.log(0.5)
    other = coarse.s_state(n)["mean_log"] - np.log(0.5)
    assert abs(state["energy"] + 0.5 / n**2) < 1e-5
    assert abs(state["density0"] * np.pi * n**3 - 1) < 1e-3
    # dipole sum rule against half the mean Laplacian of -1/r
    assert abs(state["strength"] / (2 / n**3) - 1) < 5e-3
    assert abs(bethe_log[n] - other) < 1e-2      # basis convergence
    print(f"H {n}s: Bethe logarithm = {bethe_log[n]:.3f}")


def hydrogenic_shift(n, charge):
    big_log = np.log(1 / (charge * alpha)**2) + 5 / 6 - bethe_log[n]
    value = 4 * alpha**3 * charge**4 / (3 * np.pi * n**3) * big_log
    return value, big_log


# scaling with nuclear charge against a direct sum at charge 3
ion3 = RadialAtom(lambda r: -3 / r, 3).s_state(2)
assert abs(ion3["shift"] / hydrogenic_shift(2, 3)[0] - 1) < 5e-3

# ---- smeared Coulomb potential against the contact formula ----
h2s = hydrogen.s_state(2)
shift_h2s, log_h2s = hydrogenic_shift(2, 1)
mean_sq = 2 * alpha**3 / np.pi * log_h2s
sigma = np.sqrt(mean_sq / 3)
smeared = np.sum(hydrogen.w * h2s["u"]**2
                 * erfc(hydrogen.r / (np.sqrt(2) * sigma)) / hydrogen.r)
print(f"H 2s: L = {log_h2s:.3f}")
print(f"H 2s: rms displacement = {np.sqrt(mean_sq):.3e} bohr")
print(f"H 2s: self-energy shift = {shift_h2s * hartree_MHz:.1f} MHz")
print(f"H 2s: smeared / contact shift = {smeared / shift_h2s:.4f}")
assert abs(smeared / shift_h2s - 1) < 6e-3       # finite displacement

# ---- screening rule against direct sums in screened potentials ----
# core of N electrons with density N kappa^3 exp(-kappa r)/(8 pi)
for label, charge, kappa, n in (("Li-like model", 3, 5.375, 2),
                                ("Z=11 model", 11, 4.5, 3)):
    core = charge - 1

    def screened(r):
        return -1 / r - core * np.exp(-kappa * r) * (1 / r + kappa / 2)

    atom = RadialAtom(screened, charge)
    val = atom.s_state(n)
    core_density = core * kappa**3 / (8 * np.pi) * np.exp(-kappa * atom.r)
    contact = np.sum(atom.w * core_density * val["u"]**2)
    nuclear = charge * val["density0"]
    half_laplacian = 2 * np.pi * (nuclear - contact)
    assert abs(val["strength"] / half_laplacian - 1) < 1e-2
    ratio = val["density0"] * np.pi * n**3 / charge**3
    rule = ratio * hydrogenic_shift(n, charge)[0]
    log_val = val["mean_log"] - np.log(charge**2 / 2)
    print(f"{label}: kappa = {kappa} 1/bohr, n = {n}")
    print(f"  valence energy = {val['energy']:.4f} hartree")
    print(f"  density ratio R = {ratio:.5f}")
    print(f"  core overlap eta = {contact / nuclear:.4f}")
    print(f"  valence Bethe logarithm = {log_val:.3f}")
    print(f"  direct sum / screening rule = {val['shift'] / rule:.4f}")
    # the rule omits core overlap and the change of the logarithm
    assert abs(val["shift"] / rule - 1) < 0.15


# ---- Hartree-Fock densities at the nucleus for Li and Na ----
def make_molecule(symbol, ion_charge):
    shells = [[0, [0.015 * 2.2**i, 1.0]] for i in range(29)]
    if symbol == "Na":
        shells += [[1, [0.05 * 2.3**i, 1.0]] for i in range(15)]
    return gto.M(atom=f"{symbol} 0 0 0", basis={symbol: shells},
                 charge=ion_charge, spin=1 - ion_charge, verbose=0)


def run_scf(mol, guess=None, contact_strength=0.0):
    mf = scf.ROHF(mol) if mol.spin else scf.RHF(mol)
    mf.chkfile = None
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-6, 100
    at_nucleus = mol.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
    h_core = (scf.hf.get_hcore(mol)
              + contact_strength * np.outer(at_nucleus, at_nucleus))
    mf.get_hcore = lambda *args: h_core
    mf.kernel(dm0=guess)
    assert mf.converged
    orbital_density = (at_nucleus @ mf.mo_coeff)**2
    return mf, orbital_density, at_nucleus


def atom_and_ion(symbol, contact_strength=0.0):
    ion = run_scf(make_molecule(symbol, 1), None, contact_strength)
    dm = ion[0].make_rdm1()
    atom = run_scf(make_molecule(symbol, 0), np.array([dm / 2, dm / 2]),
                   contact_strength)
    return atom, ion


next_coefficient = 4 * np.pi * (139 / 128 - np.log(2) / 2)  # known input
for symbol, charge, n in (("Li", 3, 2), ("Na", 11, 3)):
    (atom, dens_atom, at0), (ion, dens_ion, _) = atom_and_ion(symbol)
    # basis quality at the nucleus: one-electron ion
    mol = atom.mol
    _, vec = eigh(scf.hf.get_hcore(mol), mol.intor("int1e_ovlp"))
    basis_check = (at0 @ vec[:, 0])**2 * np.pi / charge**3
    assert abs(basis_check - 1) < 1e-2
    valence = dens_atom[np.argmin(abs(atom.mo_occ - 1))]
    difference = dens_atom @ atom.mo_occ - dens_ion @ ion.mo_occ
    hyd_density = charge**3 / (np.pi * n**3)
    hyd_shift, big_log = hydrogenic_shift(n, charge)
    ratio, ratio_relaxed = valence / hyd_density, difference / hyd_density
    next_order = next_coefficient * charge * alpha / (4 / 3 * big_log)
    to_GHz = hartree_MHz / 1e3
    print(f"{symbol} {n}s: HF energy = {atom.e_tot:.5f} hartree")
    print(f"  basis density / exact, 1-electron ion = {basis_check:.5f}")
    print(f"  valence density at nucleus = {valence:.4f} bohr^-3")
    print(f"  atom minus ion density = {difference:.4f} bohr^-3")
    print(f"  hydrogenic density = {hyd_density:.4f} bohr^-3")
    print(f"  R = {ratio:.5f}, relaxed R = {ratio_relaxed:.5f}")
    print(f"  L = {big_log:.3f}")
    print(f"  hydrogenic shift = {hyd_shift * to_GHz:.2f} GHz")
    print(f"  screened valence shift = {ratio * hyd_shift * to_GHz:.3f} GHz")
    print(f"  with core relaxation = "
          f"{ratio_relaxed * hyd_shift * to_GHz:.3f} GHz")
    print(f"  next order in Z alpha / leading = {next_order:.3f}")
    assert valence > 0.01
    if symbol == "Li":
        # response of the ionization energy to a weak contact operator
        step, ionization = 1e-5, []
        for sign in (1, -1):
            pair = atom_and_ion(symbol, sign * step)
            ionization.append(pair[1][0].e_tot - pair[0][0].e_tot)
        slope = -(ionization[0] - ionization[1]) / (2 * step)
        print(f"  density difference from energies = {slope:.4f} bohr^-3")
        assert abs(slope / difference - 1) < 1e-2

print("all good")
```

Running it gives:

```
alpha = 0.007297353
1 hartree = 6.579684e+09 MHz
cutoff K / (m c^2) = 1.1505
box mode sum / logarithmic law = 1.00078
H 1s: Bethe logarithm = 2.984
H 2s: Bethe logarithm = 2.812
H 3s: Bethe logarithm = 2.768
H 2s: L = 7.862
H 2s: rms displacement = 1.395e-03 bohr
H 2s: self-energy shift = 1066.5 MHz
H 2s: smeared / contact shift = 0.9983
Li-like model: kappa = 5.375 1/bohr, n = 2
  valence energy = -0.1750 hartree
  density ratio R = 0.20963
  core overlap eta = 0.0728
  valence Bethe logarithm = 3.041
  direct sum / screening rule = 0.8897
Z=11 model: kappa = 4.5 1/bohr, n = 3
  valence energy = -0.1618 hartree
  density ratio R = 0.04270
  core overlap eta = 0.0099
  valence Bethe logarithm = 2.856
  direct sum / screening rule = 0.9619
Li 2s: HF energy = -7.43273 hartree
  basis density / exact, 1-electron ion = 0.99977
  valence density at nucleus = 0.1665 bohr^-3
  atom minus ion density = 0.1426 bohr^-3
  hydrogenic density = 1.0743 bohr^-3
  R = 0.15502, relaxed R = 0.13278
  L = 5.665
  hydrogenic shift = 62.24 GHz
  screened valence shift = 9.649 GHz
  with core relaxation = 8.264 GHz
  next order in Z alpha / leading = 0.027
  density difference from energies = 0.1428 bohr^-3
Na 3s: HF energy = -161.85888 hartree
  basis density / exact, 1-electron ion = 0.99916
  valence density at nucleus = 0.5292 bohr^-3
  atom minus ion density = 0.5591 bohr^-3
  hydrogenic density = 15.6915 bohr^-3
  R = 0.03373, relaxed R = 0.03563
  L = 3.110
  hydrogenic shift = 1830.31 GHz
  screened valence shift = 61.730 GHz
  with core relaxation = 65.210 GHz
  next order in Z alpha / leading = 0.180
all good
```
